# Mean radius for second-layer nucleation on growing islands: verification in Python

```python
"""
Second-layer nucleation on a growing island.
Result under test: if the probability that nucleation has happened by
island radius R is P(R) = 1 - exp[-(R/Rc)^7], the mean nucleation
radius is Gamma(8/7) Rc = 0.935 Rc.
Also tested: the origin of this law for a strong step-edge barrier,
  Rc^7 = 7 Omega^2 kappa / (pi^3 F N).
Symbols: F flux (ML/s), N island density (1/nm^2), Omega site area (nm^2),
kappa edge escape velocity (nm/s), D adatom diffusion constant (nm^2/s),
tau mean residence time of an adatom on top of the island (s).
Material parameters are rough: hop length and terrace barrier are close to
Pt(111); the edge barrier is an assumed strong one, not that of clean steps.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma
from scipy.stats import gamma as gamma_distribution

rng = np.random.default_rng(12345)


# ---------- moments of the nucleation radius, in units of Rc ----------
def cumulative(x):
    return 1.0 - np.exp(-x**7)


def density(x):
    return 7.0 * x**6 * np.exp(-x**7)


mean_factor = gamma(8 / 7)
std_factor = np.sqrt(gamma(9 / 7) - gamma(8 / 7)**2)
median_factor = np.log(2)**(1 / 7)
mode_factor = (6 / 7)**(1 / 7)

norm_quad = quad(density, 0, 3)[0]
mean_quad = quad(lambda x: x * density(x), 0, 3)[0]
survival_quad = quad(lambda x: 1 - cumulative(x), 0, 3)[0]
var_quad = quad(lambda x: (x - mean_quad)**2 * density(x), 0, 3)[0]
median_root = brentq(lambda x: cumulative(x) - 0.5, 0.1, 2)
mode_search = minimize_scalar(lambda x: -density(x), bounds=(0.5, 1.5),
                              method="bounded", options={"xatol": 1e-9}).x
assert abs(norm_quad - 1) < 1e-8
assert abs(mean_quad - mean_factor) < 1e-8
assert abs(survival_quad - mean_factor) < 1e-8
assert abs(np.sqrt(var_quad) - std_factor) < 1e-7
assert abs(median_root - median_factor) < 1e-9
assert abs(mode_search - mode_factor) < 1e-5
assert round(mean_quad, 3) == 0.935

# ---------- example parameters ----------
temperature = 300.0          # K
hop_length = 0.28            # nm
terrace_barrier = 0.26       # eV
edge_barrier = 0.25          # eV, additional barrier at the step edge
prefactor = 5e12             # 1/s
flux = 0.005                 # ML/s
island_density = 0.003       # 1/nm^2
dimer_barrier = 0.76         # eV, dissociation of a dimer
capture_spread = 0.30        # relative standard deviation of capture areas

kT = constants.k * temperature / constants.e
site_area = np.sqrt(3) / 2 * hop_length**2
hop_rate = prefactor * np.exp(-terrace_barrier / kT)
diffusion = hop_rate * hop_length**2 / 4


def escape_velocity(extra_barrier):
    descent = prefactor * np.exp(-(terrace_barrier + extra_barrier) / kT)
    return descent * site_area / hop_length


def critical_radius(velocity):
    top = 7 * site_area**2 * velocity
    return (top / (np.pi**3 * flux * island_density))**(1 / 7)


kappa = escape_velocity(edge_barrier)
descent_rate = kappa * hop_length / site_area
Rc = critical_radius(kappa)


# ---------- residence time from the radial diffusion problem ----------
def radial_solution(radius, diff, velocity, cells=300):
    """Finite volumes: mean residence time and slowest decay rate."""
    faces = np.linspace(0, radius, cells + 1)
    width = radius / cells
    areas = np.pi * np.diff(faces**2)
    link = 2 * np.pi * faces[1:-1] * diff / width
    matrix = np.zeros((cells, cells))
    i = np.arange(cells - 1)
    matrix[i, i] += link
    matrix[i + 1, i + 1] += link
    matrix[i, i + 1] -= link
    matrix[i + 1, i] -= link
    outflow = 1 / (1 / velocity + width / (2 * diff))
    matrix[-1, -1] += 2 * np.pi * radius * outflow
    profile = np.linalg.solve(matrix, areas)
    mean_time = profile @ areas / areas.sum()
    slowest = eigh(matrix, np.diag(areas), eigvals_only=True,
                   subset_by_index=[0, 0])[0]
    return mean_time, slowest


def residence_time(radius, diff, velocity):
    return radius / (2 * velocity) + radius**2 / (8 * diff)


for test_velocity in (0.2, 1.0, 5.0):
    numeric = radial_solution(2.0, 1.0, test_velocity)[0]
    formula = residence_time(2.0, 1.0, test_velocity)
    assert abs(numeric / formula - 1) < 1e-3
tau_numeric, slow_rate = radial_solution(Rc, diffusion, kappa)
tau = Rc / (2 * kappa)
diffusion_share = Rc**2 / (8 * diffusion) / tau
assert abs(tau_numeric / tau - 1) < 0.01
assert abs(slow_rate * tau_numeric - 1) < 0.001

# ---------- stochastic islands: arrivals, residence, growth ----------
arrival_rate = flux * np.pi * Rc**2 / site_area
occupancy = arrival_rate * tau
coverage_end = np.pi * island_density * (1.5 * Rc)**2
expected = coverage_end**2 / (2 * island_density * site_area)
arrivals = int(expected + 6 * np.sqrt(expected)) + 10
radii = []
for batch in range(20):
    clock = np.cumsum(rng.exponential(size=(1000, arrivals)), axis=1)
    times = np.sqrt(2 * island_density * site_area * clock) / flux
    island_radius = np.sqrt(flux * times / (np.pi * island_density))
    stay = rng.exponential(size=(1000, arrivals - 1))
    stay *= island_radius[:, :-1] / (2 * kappa)
    overlap = np.diff(times, axis=1) < stay
    assert overlap.any(axis=1).all()
    first = overlap.argmax(axis=1)
    radii.append(island_radius[np.arange(1000), first + 1])
scaled = np.sort(np.concatenate(radii)) / Rc
count = scaled.size
ranks = np.arange(1, count + 1) / count
law = cumulative(scaled)
distance = max(np.max(ranks - law), np.max(law - ranks + 1 / count))


def likelihood_slope(k):
    power = scaled**k
    logs = np.log(scaled)
    return (power @ logs) / power.sum() - logs.mean() - 1 / k


fitted_exponent = brentq(likelihood_slope, 2, 20)
# Tolerances: sampling noise plus the small effect of finite occupancy.
assert abs(scaled.mean() - mean_factor) < 0.006
assert abs(scaled.std() - std_factor) < 0.006
assert abs(fitted_exponent - 7) < 0.25
assert distance < 0.016

# ---------- do two adatoms meet before one of them leaves? ----------
directions = np.array([[1, 0], [0, 1], [-1, 1], [-1, 0], [0, -1], [1, -1]])


def squared_length(v):
    return v[..., 0]**2 + v[..., 0] * v[..., 1] + v[..., 1]**2


limit = (Rc / hop_length)**2
reach = int(2 * Rc / hop_length) + 2
axis = np.arange(-reach, reach + 1)
grid = np.stack(np.meshgrid(axis, axis), axis=-1).reshape(-1, 2)
sites = grid[squared_length(grid) <= limit]
pairs = 2000
walkers = sites[rng.integers(len(sites), size=(2, pairs))]
meeting_hops = []
hops = 0
while walkers.shape[1] > 0:
    met = squared_length(walkers[0] - walkers[1]) <= 1
    if met.any():
        meeting_hops += [hops] * int(met.sum())
        walkers = walkers[:, ~met]
    choice = rng.integers(6, size=walkers.shape[:2])
    trial = walkers + directions[choice]
    allowed = squared_length(trial) <= limit
    walkers = np.where(allowed[..., None], trial, walkers)
    hops += 1
    assert hops < 200000
meeting_times = np.array(meeting_hops) / hop_rate
meeting_probability = np.mean(np.exp(-2 * meeting_times / tau))
assert meeting_probability > 0.95

# ---------- other neglected effects ----------
# coalescence_radius is the island radius at full coverage. Islands touch
# earlier, so a small value of unnucleated does not show that coalescence
# before nucleation is negligible.
coalescence_radius = 1 / np.sqrt(np.pi * island_density)
unnucleated = np.exp(-(coalescence_radius / Rc)**7)
assert unnucleated < 1e-3
dimer_rate = prefactor * np.exp(-dimer_barrier / kT)
shape = 1 / capture_spread**2
areas_law = gamma_distribution(shape, scale=1 / shape)
spread_factor = quad(lambda s: s**(1 / 7) * areas_law.pdf(s), 0, 6)[0]
Rc_low = critical_radius(escape_velocity(edge_barrier - 0.05))
Rc_high = critical_radius(escape_velocity(edge_barrier + 0.05))


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("-- Nucleation radius in units of Rc --")
show("Mean, Gamma(8/7)", mean_factor, form=".5f")
show("Mean, quadrature", mean_quad, form=".5f")
show("Standard deviation", std_factor, form=".4f")
show("Median", median_factor, form=".4f")
show("Mode", mode_factor, form=".4f")
show("P at R = Rc", cumulative(1.0), form=".4f")
show("P at the mean radius", cumulative(mean_factor), form=".4f")
print("-- Inputs (rough, Pt(111) terrace, strong edge barrier) --")
show("Temperature", temperature, "K")
show("Hop length", hop_length, "nm")
show("Terrace barrier", terrace_barrier, "eV")
show("Additional edge barrier", edge_barrier, "eV")
show("Prefactor", prefactor, "1/s")
show("Flux", flux, "ML/s")
show("Island density", island_density, "1/nm^2")
print("-- Intermediate values --")
show("Thermal energy", kT, "eV")
show("Site area", site_area, "nm^2")
show("Terrace hop rate", hop_rate, "1/s", ".3g")
show("Edge descent rate", descent_rate, "1/s", ".3g")
show("Diffusion constant D", diffusion, "nm^2/s", ".3g")
show("Escape velocity kappa", kappa, "nm/s", ".4g")
show("Residence time at Rc", tau, "s", ".3g")
show("Arrival rate on top at Rc", arrival_rate, "1/s", ".3g")
print("-- Main results --")
show("Rc", Rc, "nm", ".3f")
show("Mean nucleation radius", mean_factor * Rc, "nm", ".3f")
show("Standard deviation", std_factor * Rc, "nm", ".3f")
print("-- Stochastic islands --")
show("Number of islands", count, form="d")
show("Mean radius / Rc", scaled.mean(), form=".4f")
show("Standard deviation / Rc", scaled.std(), form=".4f")
show("Estimated exponent", fitted_exponent, form=".2f")
show("Largest distance from P", distance, form=".4f")
print("-- Neglected effects --")
show("Island radius at full coverage", coalescence_radius, "nm", ".2f")
show("Fraction not nucleated by then if none touch", unnucleated, form=".1e")
show("Mean adatom number on top at Rc", occupancy, form=".2e")
show("Diffusion term / edge term in tau", diffusion_share, form=".2e")
show("Slowest decay rate times tau", slow_rate * tau_numeric, form=".6f")
show("Pair meeting probability at Rc", meeting_probability, form=".4f")
show("Rc factor from missed meetings", meeting_probability**(-1 / 7),
     form=".4f")
show("Dimer dissociation barrier", dimer_barrier, "eV")
show("Dimer dissociation rate", dimer_rate, "1/s", ".2g")
show("Dissociation / arrival rate at Rc", dimer_rate / arrival_rate, form=".2g")
show("Relative capture-area spread", capture_spread)
show("Mean-radius factor from that spread, no coalescence", spread_factor, form=".4f")
show("Rc for edge barrier lower by 0.05 eV", Rc_low, "nm", ".2f")
show("Rc for edge barrier higher by 0.05 eV", Rc_high, "nm", ".2f")
print("PASS")
```

Running it gives:

```
-- Nucleation radius in units of Rc --
Mean, Gamma(8/7): 0.93544
Mean, quadrature: 0.93544
Standard deviation: 0.1572
Median: 0.9490
Mode: 0.9782
P at R = Rc: 0.6321
P at the mean radius: 0.4657
-- Inputs (rough, Pt(111) terrace, strong edge barrier) --
Temperature: 300 K
Hop length: 0.28 nm
Terrace barrier: 0.26 eV
Additional edge barrier: 0.25 eV
Prefactor: 5e+12 1/s
Flux: 0.005 ML/s
Island density: 0.003 1/nm^2
-- Intermediate values --
Thermal energy: 0.02585 eV
Site area: 0.0679 nm^2
Terrace hop rate: 2.14e+08 1/s
Edge descent rate: 1.35e+04 1/s
Diffusion constant D: 4.2e+06 nm^2/s
Escape velocity kappa: 3281 nm/s
Residence time at Rc: 0.000888 s
Arrival rate on top at Rc: 7.85 1/s
-- Main results --
Rc: 5.825 nm
Mean nucleation radius: 5.449 nm
Standard deviation: 0.916 nm
-- Stochastic islands --
Number of islands: 20000
Mean radius / Rc: 0.9389
Standard deviation / Rc: 0.1581
Estimated exponent: 7.01
Largest distance from P: 0.0160
-- Neglected effects --
Island radius at full coverage: 10.30 nm
Fraction not nucleated by then if none touch: 3.4e-24
Mean adatom number on top at Rc: 6.97e-03
Diffusion term / edge term in tau: 1.14e-03
Slowest decay rate times tau: 1.000000
Pair meeting probability at Rc: 0.9835
Rc factor from missed meetings: 1.0024
Dimer dissociation barrier: 0.76 eV
Dimer dissociation rate: 0.85 1/s
Dissociation / arrival rate at Rc: 0.11
Relative capture-area spread: 0.3
Mean-radius factor from that spread, no coalescence: 0.9944
Rc for edge barrier lower by 0.05 eV: 7.68 nm
Rc for edge barrier higher by 0.05 eV: 4.42 nm
PASS
```
